# How a heat sink enters the transient thermal impedance of a junction: verification in Python

```python
"""Junction impedance of a package whose case is attached to a heat sink.

Result under test:  Zj = Z0 + H^2 Zs / (1 + Y Zs)
  Z0 : junction temperature per unit power, case held at ambient   [K/W]
  H  : heat flow leaving the case per unit power, case at ambient  [-]
  Y  : heat flow into the case per unit case temperature, no power [W/K]
  Zs : case temperature per unit heat flow into the sink           [K/W]
All temperatures are rises above ambient; s is the Laplace variable.
The junction temperature is averaged with the weight of the power density.
The package is an axisymmetric finite-volume model; SI units internally.
"""
import numpy as np
import sympy as sp
from scipy.constants import zero_Celsius
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erfc

# ---------- rough typical data ----------
MATERIAL = {"mould": (0.8, 1.7e6), "silicon": (148.0, 1.66e6),
            "solder": (50.0, 1.65e6), "copper": (390.0, 3.45e6)}
LAYERS = [("mould", [1.0, 0.8, 0.4, 0.2, 0.08, 0.02]),
          ("silicon", [0.005, 0.010, 0.015, 0.025, 0.035, 0.050, 0.060]),
          ("solder", [0.025, 0.025]),
          ("copper", [0.1] * 20)]                 # cell heights in mm
R_DIE, R_BASE = 3e-3, 7e-3                        # radii in m
R_PAD, R_FIN, C_FIN = 0.3, 1.5, 90.0              # K/W, K/W, J/K
POWER, AMBIENT_C = 30.0, 40.0                     # W, deg C
H_TOP = 10.0                                      # W/(m2 K)
LEAD_LENGTH, LEAD_AREA = 10e-3, 0.7e-6            # m, m2


def build(refine=1, h_top=0.0, temperature=None):
    """Conductance matrix with case at ambient, capacities, weights, couplings."""
    names, heights = [], []
    for name, cells in LAYERS:
        for height in cells:
            names += [name] * refine
            heights += [height * 1e-3 / refine] * refine
    names, dz = np.array(names), np.array(heights)
    edges = np.concatenate([np.linspace(0, R_DIE, 8 * refine + 1),
                            np.linspace(R_DIE, R_BASE, 6 * refine + 1)[1:]])
    centre = 0.5 * (edges[1:] + edges[:-1])
    area = np.pi * (edges[1:]**2 - edges[:-1]**2)
    nz, nr = len(dz), len(centre)
    k, c = np.zeros((nz, nr)), np.zeros((nz, nr))
    for i, name in enumerate(names):
        for j in range(nr):
            outside = name in ("silicon", "solder") and centre[j] > R_DIE
            k[i, j], c[i, j] = MATERIAL["mould" if outside else name]
    is_si = (names == "silicon")[:, None] & (centre < R_DIE)[None, :]
    if temperature is not None:
        t_abs = temperature.reshape(nz, nr)
        k = np.where(is_si, k * (t_abs / 300.0)**-1.3, k)
    index = np.arange(nz * nr).reshape(nz, nr)
    K = np.zeros((nz * nr, nz * nr))

    def link(p, q, conductance):
        p, q, u = p.ravel(), q.ravel(), conductance.ravel()
        np.add.at(K, (p, p), u)
        np.add.at(K, (q, q), u)
        np.add.at(K, (p, q), -u)
        np.add.at(K, (q, p), -u)

    half = dz[:, None] / (2 * k)
    link(index[:-1], index[1:], area / (half[:-1] + half[1:]))
    face = edges[1:-1]
    link(index[:, :-1], index[:, 1:], 2 * np.pi * dz[:, None] /
         (np.log(face / centre[:-1]) / k[:, :-1] + np.log(centre[1:] / face) / k[:, 1:]))
    g = np.zeros(nz * nr)
    g[index[-1]] = area / half[-1]
    K[np.diag_indices_from(K)] += g
    if h_top > 0:
        K[index[0], index[0]] += area / (1 / h_top + half[0])
    volume = dz[:, None] * area
    first = np.flatnonzero(names == "silicon")[:refine]
    w = np.zeros((nz, nr))
    w[first] = volume[first] * (centre < R_DIE)
    w = (w / w.sum()).ravel()
    marks = {"bottom": index[-1], "area": area, "die centre": index[first[0], 0],
             "base rim": index[np.flatnonzero(names == "copper")[0], -1]}
    return K, (c * volume).ravel(), w, g, marks


def sink(s, r_pad=R_PAD):
    return r_pad + R_FIN / (1 + s * R_FIN * C_FIN)


def ports(model, s):
    """Z0, H, reverse transfer and Y from their definitions."""
    K, C, w, g = model[:4]
    X = np.linalg.solve(K + np.diag(s * C), np.column_stack([w, g]))
    return w @ X[:, 0], g @ X[:, 0], w @ X[:, 1], g.sum() - g @ X[:, 1]


def direct(model, s, zs, reading=None):
    """Solve package and sink together, with the case as an unknown node."""
    K, C, w, g = model[:4]
    n = len(w)
    A = np.zeros((n + 1, n + 1), dtype=complex)
    A[:n, :n] = K + np.diag(s * C)
    A[:n, n] = A[n, :n] = -g
    A[n, n] = g.sum() + 1 / zs
    T = np.linalg.solve(A, np.append(w, 0.0))[:n]
    return (w if reading is None else reading) @ T


def modes(K, C, *vectors):
    d = 1 / np.sqrt(C)
    lam, V = eigh(d[:, None] * K * d[None, :])
    return (lam,) + tuple(V.T @ (d * v) for v in vectors)


def step(lam, a, t):
    return np.sum(a**2 * -np.expm1(-lam * t) / lam)


def network_modes(model, r_pad=R_PAD, distributed=False):
    """Modes of package plus pad plus heat-sink mass."""
    K, C, w, g, marks = model
    n = len(w)
    if distributed:                       # pad resistance spread over the base
        local = np.zeros(n)
        b, area = marks["bottom"], marks["area"]
        local[b] = 1 / (1 / g[b] + r_pad * area.sum() / area)
        N = np.zeros((n + 1, n + 1))
        N[:n, :n] = K - np.diag(g) + np.diag(local)
        N[:n, n] = N[n, :n] = -local
        N[n, n] = local.sum() + 1 / R_FIN
    else:                                 # one massless case node, eliminated
        N = np.zeros((n + 1, n + 1))
        N[:n, :n] = K
        N[n, n] = 1 / r_pad + 1 / R_FIN
        to_case = np.append(g, 1 / r_pad)
        N -= np.outer(to_case, to_case) / to_case.sum()
    return modes(N, np.append(C, C_FIN), np.append(w, 0.0))


def inverse_laplace(F, t, M=24):
    """Fixed Talbot contour."""
    r = 2 * M / (5 * t)
    th = np.arange(1, M) * np.pi / M
    cot = 1 / np.tan(th)
    s = np.append(r + 0j, r * th * (cot + 1j))
    weight = np.append(0.5, 1 + 1j * (th + (th * cot - 1) * cot))
    return r / M * np.sum((np.exp(s * t) * F(s) * weight).real)


def added_step(modal, g_sum, t, r_pad=R_PAD):
    """Step response of the added term, from the formula."""
    lam, a, b = modal

    def F(s):
        D = 1 / (s[:, None] + lam[None, :])
        H, Y, zs = D @ (a * b), g_sum - D @ (b * b), sink(s, r_pad)
        return H**2 * zs / (1 + Y * zs) / s
    return inverse_laplace(F, t)


# ---------- uniform slab, symbolic ----------
# temperature = p cosh + q sinh; p and q may have either sign
p, q = sp.symbols("p q")
g_, S, Ch, Z = sp.symbols("g S Ch Z", positive=True)   # S = sinh, Ch = cosh


def vanishes(expression):
    """True if a rational expression is zero once Ch^2 = 1 + S^2 is used."""
    numerator = sp.fraction(sp.cancel(expression))[0]
    return sp.expand(sp.rem(sp.expand(numerator), Ch**2 - S**2 - 1, Ch)) == 0


T_end, q_end = p * Ch + q * S, -g_ * (p * S + q * Ch)
iso = sp.solve([-g_ * q - 1, T_end], [p, q], dict=True)[0]
driven = sp.solve([q, T_end - 1], [p, q], dict=True)[0]
full = sp.solve([-g_ * q - 1, T_end - Z * q_end], [p, q], dict=True)[0]
h_slab, y_slab = q_end.subs(iso), -q_end.subs(driven)
assert vanishes(full[p] - iso[p] - h_slab**2 * Z / (1 + y_slab * Z))
assert vanishes(iso[p] - S / (g_ * Ch))
assert vanishes(h_slab - 1 / Ch)
assert vanishes(y_slab - g_ * S / Ch)

# early difference, adiabatic minus isothermal slab; L = kA = diffusivity = 1
tau = 0.2
n = np.arange(1, 200)
odd = 2 * n - 1
adiabatic = tau + 1 / 3 - 2 / np.pi**2 * np.sum(np.exp(-(n * np.pi)**2 * tau) / n**2)
isothermal = 1 - 8 / np.pi**2 * np.sum(np.exp(-(odd * np.pi / 2)**2 * tau) / odd**2)
x = 1 / np.sqrt(tau)
image = 8 * np.sqrt(tau) * (np.exp(-x * x) / np.sqrt(np.pi) - x * erfc(x))
assert abs(image / (adiabatic - isothermal) - 1) < 1e-6

# ---------- frequency domain, with and without a second heat path ----------
package = build()
for model in (package, build(h_top=1000.0)):
    for s in (0.0, 1.0, 100.0, 20j * np.pi):
        z0, H, H_reverse, Y = ports(model, s)
        z1, z2 = sink(s), sink(s, 2 * R_PAD)
        d1, d2 = direct(model, s, z1), direct(model, s, z2)
        assert abs(H - H_reverse) < 1e-8
        assert abs(d1 - z0 - H**2 * z1 / (1 + Y * z1)) < 1e-8
        assert abs(d1 - d2 - H**2 * (z1 - z2) / ((1 + Y * z1) * (1 + Y * z2))) < 1e-8
z0_dc, H_dc, _, Y_dc = ports(package, 0.0)
assert abs(H_dc - 1) < 1e-8 and abs(Y_dc) < 1e-6

# reading the temperature elsewhere: one H must be replaced
s_read = 300.0
K, C, w, g, marks = package
z0, H, _, Y = ports(package, s_read)
X = np.linalg.solve(K + np.diag(s_read * C), np.column_stack([w, g]))
square_error = {}
for place in ("die centre", "base rim"):
    v = np.zeros(len(w))
    v[marks[place]] = 1.0
    true = (direct(package, s_read, sink(s_read), v) - v @ X[:, 0]).real
    factor = sink(s_read) / (1 + Y * sink(s_read))
    assert abs(H * (v @ X[:, 1]) * factor / true - 1) < 1e-6
    square_error[place] = H**2 * factor / true - 1
assert abs(square_error["base rim"]) > 0.05

# ---------- time domain ----------
times = np.array([0.01, 0.03, 0.1, 0.3, 1.0, 10.0, 100.0, 1000.0])
modal = modes(K, C, w, g)
z0_t = np.array([step(modal[0], modal[1], t) for t in times])
add_t = np.array([added_step(modal, g.sum(), t) for t in times])
add2_t = np.array([added_step(modal, g.sum(), t, 2 * R_PAD) for t in times])
whole = network_modes(package)
whole_t = np.array([step(*whole, t) for t in times])
assert np.allclose(whole_t - z0_t, add_t, rtol=1e-4, atol=1e-6)
naive_t = R_PAD - R_FIN * np.expm1(-times / (R_FIN * C_FIN))
ratio_t = add2_t / add_t
assert ratio_t[0] < 1.15 and ratio_t[4] > 1.3   # pad resistance shows only later
t_seen = np.exp(brentq(lambda u: added_step(modal, g.sum(), np.exp(u)) /
                       step(modal[0], modal[1], np.exp(u)) - 0.01,
                       np.log(2e-3), np.log(1.0)))

# mesh error: every cell halved in both directions
fine = build(refine=2)
fine_modal = modes(fine[0], fine[1], fine[2], fine[3])
fine_add = np.array([added_step(fine_modal, fine[3].sum(), t) for t in times])
fine_z0 = np.sum(fine_modal[1]**2 / fine_modal[0])
mesh_add = np.max(np.abs(fine_add / add_t - 1))
mesh_z0 = fine_z0 / z0_dc - 1
assert mesh_add < 0.05 and abs(mesh_z0) < 0.05

# ---------- neglected effects ----------
spread = network_modes(package, distributed=True)
spread_t = np.array([step(*spread, t) for t in times])
assert spread_t[-1] > whole_t[-1]
total_dc = direct(package, 0.0, sink(0.0)).real
case_abs = AMBIENT_C + zero_Celsius + POWER * sink(0.0)
field = np.full(len(w), case_abs)
for _ in range(30):
    old = field
    field = case_abs + POWER * np.linalg.solve(build(temperature=field)[0], w)
assert np.max(np.abs(field - old)) < 1e-6
z0_hot = (w @ field - case_abs) / POWER
leaky = build(h_top=H_TOP)
_, H_leak, _, Y_leak = ports(leaky, 0.0)
total_leak = direct(leaky, 0.0, sink(0.0)).real
r_lead = LEAD_LENGTH / (MATERIAL["copper"][0] * LEAD_AREA)
lead_share = sink(0.0) / (sink(0.0) + r_lead)

# ---------- output ----------
print("INPUTS (rough typical values)")
for name, cells in LAYERS:
    k_m, c_m = MATERIAL[name]
    print(f"{name}: {sum(cells):.2f} mm, k = {k_m:.1f} W/(m K), c = {c_m/1e6:.2f} MJ/(m3 K)")
print(f"die radius {R_DIE*1e3:.1f} mm, base radius {R_BASE*1e3:.1f} mm")
print(f"heated silicon layer {LAYERS[1][1][0]*1e3:.0f} um")
print(f"pad {R_PAD} K/W, heat sink {R_FIN} K/W and {C_FIN:.0f} J/K")
print(f"heat-sink time constant {R_FIN*C_FIN:.0f} s")
print(f"power {POWER:.0f} W, ambient {AMBIENT_C:.0f} C, cells {len(w)}")
print("STEADY STATE")
print(f"Z0 = {z0_dc:.4f} K/W, H = {H_dc:.6f}, |Y| < 1e-6 W/K: {abs(Y_dc) < 1e-6}")
print(f"Zj = {total_dc:.4f} K/W, junction {AMBIENT_C + POWER*total_dc:.1f} C")
s1 = 2j * np.pi
z0, H, _, Y = ports(package, s1)
zs = sink(s1)
print("AT 1 Hz (complex values)")
print(f"Z0 = {z0:.4f} K/W")
print(f"H  = {H:.4f}")
print(f"Y  = {Y:.4f} W/K")
print(f"Zs = {zs:.4f} K/W")
print(f"1 + Y Zs = {1 + Y*zs:.4f}")
print(f"added term = {H**2*zs/(1 + Y*zs):.4f} K/W")
print(f"Zj formula = {z0 + H**2*zs/(1 + Y*zs):.4f} K/W")
print(f"Zj direct  = {direct(package, s1, zs):.4f} K/W")
print("STEP RESPONSES in K/W (last column: added term, pad doubled / pad as is)")
print("t [s]    Z0       added     Zj direct  sink alone  ratio")
for i, t in enumerate(times):
    print(f"{t:<8g} {z0_t[i]:.4f}   {add_t[i]:.6f}  {whole_t[i]:.4f}     "
          f"{naive_t[i]:.4f}      {ratio_t[i]:.3f}")
print(f"added term reaches 1 % of Z0 step at {t_seen*1e3:.1f} ms")
print(f"slab, diffusivity*t/L^2 = {tau}: early law {image:.6e}, series {adiabatic-isothermal:.6e}")
print(f"error of H^2 at s = {s_read:.0f} 1/s, reading at die centre: {100*square_error['die centre']:.2f} %")
print(f"error of H^2 at s = {s_read:.0f} 1/s, reading at base rim: {100*square_error['base rim']:.1f} %")
print("MESH HALVED")
print(f"steady Z0 changes {100*mesh_z0:.2f} %, added step at most {100*mesh_add:.2f} %")
print("NEGLECTED EFFECTS")
for i in (2, 4, 7):
    print(f"pad spread over base, t = {times[i]:g} s: Zj = {spread_t[i]:.4f} K/W "
          f"({100*(spread_t[i]/whole_t[i]-1):+.1f} %)")
print(f"silicon k ~ T^-1.3: Z0 = {z0_hot:.4f} K/W ({100*(z0_hot/z0_dc-1):+.1f} %), "
      f"Zj {100*(z0_hot-z0_dc)/total_dc:+.2f} %")
print(f"top convection {H_TOP:.0f} W/(m2 K): H(0) = {H_leak:.5f}, Y(0) = {Y_leak:.5f} W/K")
print(f"top convection changes steady Zj by {100*(total_leak/total_dc-1):+.2f} %")
print(f"lead {LEAD_LENGTH*1e3:.0f} mm, {LEAD_AREA*1e6:.1f} mm2: {r_lead:.1f} K/W, "
      f"heat share at most {100*lead_share:.1f} %")
print("all good")
```

Output:

```
INPUTS (rough typical values)
mould: 2.50 mm, k = 0.8 W/(m K), c = 1.70 MJ/(m3 K)
silicon: 0.20 mm, k = 148.0 W/(m K), c = 1.66 MJ/(m3 K)
solder: 0.05 mm, k = 50.0 W/(m K), c = 1.65 MJ/(m3 K)
copper: 2.00 mm, k = 390.0 W/(m K), c = 3.45 MJ/(m3 K)
die radius 3.0 mm, base radius 7.0 mm
heated silicon layer 5 um
pad 0.3 K/W, heat sink 1.5 K/W and 90 J/K
heat-sink time constant 135 s
power 30 W, ambient 40 C, cells 490
STEADY STATE
Z0 = 0.2041 K/W, H = 1.000000, |Y| < 1e-6 W/K: True
Zj = 2.0041 K/W, junction 100.1 C
AT 1 Hz (complex values)
Z0 = 0.2011-0.0104j K/W
H  = 0.9698-0.1341j
Y  = 0.8805+6.9294j W/K
Zs = 0.3000-0.0018j K/W
1 + Y Zs = 1.2764+2.0773j
added term = 0.0315-0.1137j K/W
Zj formula = 0.2326-0.1240j K/W
Zj direct  = 0.2326-0.1240j K/W
STEP RESPONSES in K/W (last column: added term, pad doubled / pad as is)
t [s]    Z0       added     Zj direct  sink alone  ratio
0.01     0.1540   0.000081  0.1541     0.3001      1.011
0.03     0.1905   0.006248  0.1967     0.3003      1.026
0.1      0.2016   0.053869  0.2554     0.3011      1.073
0.3      0.2029   0.155138  0.3580     0.3033      1.209
1        0.2035   0.271571  0.4751     0.3111      1.572
10       0.2040   0.391892  0.5959     0.4071      1.722
100      0.2041   1.068224  1.2723     1.0849      1.275
1000     0.2041   1.798937  2.0030     1.7991      1.167
added term reaches 1 % of Z0 step at 19.7 ms
slab, diffusivity*t/L^2 = 0.2: early law 1.077369e-03, series 1.077369e-03
error of H^2 at s = 300 1/s, reading at die centre: 1.29 %
error of H^2 at s = 300 1/s, reading at base rim: -28.7 %
MESH HALVED
steady Z0 changes -0.82 %, added step at most 2.64 %
NEGLECTED EFFECTS
pad spread over base, t = 0.1 s: Zj = 0.2881 K/W (+12.8 %)
pad spread over base, t = 1 s: Zj = 0.5119 K/W (+7.7 %)
pad spread over base, t = 1000 s: Zj = 2.0401 K/W (+1.8 %)
silicon k ~ T^-1.3: Z0 = 0.2195 K/W (+7.6 %), Zj +0.77 %
top convection 10 W/(m2 K): H(0) = 0.99992, Y(0) = 0.00149 W/K
top convection changes steady Zj by -0.25 %
lead 10 mm, 0.7 mm2: 36.6 K/W, heat share at most 4.7 %
all good
```
